# How far is a tungsten film in ClF₃ from thermal runaway, judged from steady readings?

**Question**

I am working through a model of a chamber-cleaning step. A thin tungsten film on a cooled aluminium wall reacts with ClF₃ at a fixed gas pressure, and the heat of reaction flows into the wall. At three wall temperatures the film has settled to a steady temperature, and I have its rise above the wall. At one of them I also have the heat flux into the wall. The numbers are made for this exercise and rounded as readings are:

| Reading | Wall temperature $T_{0,i}$ (K) | Film rise $y_i$ (K) | Heat flux $J_i$ (W/m²) |
|---|---|---|---|
| 1 | 310 | 2.3 | not taken |
| 2 | 322 | 7.8 | 1960 |
| 3 | 316 | 4.0 | not taken |

The errors are independent, with a standard error of 0.1 K on each rise and 40 W/m² on the flux. The wall temperatures are taken as free of error.

I want the activation energy $E$, the heat-loss coefficient $U$, the heat release per area $q_r$ at a film temperature of $T_r=$ 320 K, and the wall temperature above which the film has no slow steady state. I know the criterion $qE/(URT_0^2)>1/e$. Does it suffice here, and how do the reading errors enter the answer?

---

**Answer**

Readings 1 and 2 fix both $E$ and the runaway threshold without the heat flux. The flux is needed for $U$ and $q_r$. That leaves reading 3 free to test the model.

## The model

I use these premises:

- The film has one temperature $T$ and a constant heat capacity per area $C$.
- Neither the gas nor the deposit is depleted, so the heat release per area depends on $T$ alone and follows an Arrhenius law.
- All the heat leaves to the wall at the rate $U(T-T_0)$, with the same $U$ in all readings.

With $B=E/R$, where $R$ is the gas constant,

$$C\frac{dT}{dt}=q(T)-U(T-T_0),\qquad q(T)=q_r\exp\left[-B\left(\frac1T-\frac1{T_r}\right)\right].$$

Divide the heat release by $U$ to get a temperature, $g(T)=q(T)/U$. A steady state then obeys

$$\varphi(T)\equiv T-g(T)=T_0 .$$

## Where the slow steady state ends

The derivatives of $g$ are

$$g'=\frac{B}{T^2}\,g,\qquad g''=\frac{B(B-2T)}{T^4}\,g .$$

So $g$ is convex and $\varphi$ is concave for $T<B/2$. As $T\to0$, $\varphi\to0$ and $\varphi'\to1$. If $g'(B/2)>1$, which the fitted values below satisfy, $\varphi$ has one maximum in this range. It lies at the temperature $T_*$ where $g'(T_*)=1$:

$$g(T_*)=\frac{T_*^2}{B},\qquad T_0^*=\varphi(T_*)=T_*-\frac{T_*^2}{B}.$$

There are two cases.

**Wall colder than $T_0^*$.** There is a steady state with $T<T_*$, where $g'<1$. A disturbance $\delta$ of the film temperature obeys $C\,d\delta/dt=-U(1-g')\delta$ to first order and decays. This is the slow steady state.

**Wall hotter than $T_0^*$.** For every $T\le B/2$,

$$C\frac{dT}{dt}=U\,[T_0-\varphi(T)]\ge U\,(T_0-T_0^*)>0 .$$

The film heats up past $B/2$ without settling. Within the model, that is the runaway.

## How this relates to the $1/e$ criterion

Let $q$ in your criterion be the heat release at the wall temperature, and write

$$\psi=\frac{q(T_0)E}{URT_0^2}=\frac{B\,g(T_0)}{T_0^2},\qquad \varepsilon=\frac{RT_0}{E}<\frac14 .$$

Hold $T_0$ fixed and scale $q$ up until the threshold $T_0^*$ has come down to $T_0$. With $T_*=rT_0$, the condition $T_*-T_0=T_*^2/B$ becomes $r=1+\varepsilon r^2$. The root with $T_*<B/2$ is

$$r=\frac{2}{1+\sqrt{1-4\varepsilon}} .$$

To find $\psi$ at this point, go from $g(T_*)=r^2T_0^2/B$ back to $g(T_0)$. The exponent needed is

$$B\left(\frac1{T_0}-\frac1{T_*}\right)=\frac{r-1}{\varepsilon r}=r .$$

The threshold and the temperature rise at it are therefore

$$\psi_*=r^2e^{-r},\qquad T_*-T_0=r^2\,\frac{RT_0^2}{E}.$$

A larger $q$ lowers $\varphi$ at each $T$ and so lowers its maximum. The slow steady state is thus missing when $\psi>\psi_*$.

For $E\gg RT_0$ we have $\varepsilon\to0$ and $r\to1$. The threshold tends to $1/e$ and the limiting rise to $RT_0^2/E$, which is your criterion. At finite $\varepsilon$, $r$ lies between 1 and 2, where $r^2e^{-r}$ increases with $r$. Hence $\psi_*>1/e$, and the $1/e$ rule puts the threshold too low.

## Inferring the parameters

Let $T_i=T_{0,i}+y_i$ be the film temperature in reading $i$. The steady-state condition says $y_i=g(T_i)$. Taking the ratio of readings 2 and 1 removes $q_r/U$:

$$B=\frac{\ln(y_2/y_1)}{D},\qquad D=\frac1{T_1}-\frac1{T_2}.$$

The film temperatures are 312.3 K and 329.8 K. They give $B=$ 7187 K, or $E=$ 59.8 kJ/mol.

The flux then supplies the absolute scale:

$$U=\frac{J_2}{y_2},\qquad q_r=U\,y_2\exp\left[-B\left(\frac1{T_r}-\frac1{T_2}\right)\right].$$

This gives $U=$ 251 W/(m² K) and $q_r=$ 1006 W/m².

Both readings must lie on the slow branch. The test is the slope

$$s_i=g'(T_i)=\frac{By_i}{T_i^2},$$

which has to be below 1. It is 0.169 for reading 1 and 0.515 for reading 2.

## Finding the threshold

The function $g$ is now known without using $U$:

$$g(T)=y_2\exp\left[-B\left(\frac1T-\frac1{T_2}\right)\right].$$

Solving $g(T_*)=T_*^2/B$ below $B/2$ gives $T_*=$ 341.2 K. The rise at the threshold is $y_*=T_*^2/B=$ 16.2 K, so

$$T_0^*=T_*-y_*$$

equals 325.0 K. The wall of reading 2 is 3.0 K below this.

You can also express the distance as a margin in heat release. At the wall of reading 2, $\psi=$ 0.319 and $\psi_*=$ 0.386. With the wall held there, the heat release could grow by a factor of 1.21 before the slow steady state disappears.

## How the reading errors carry through

It helps to picture $\ln g$ against $1/T$. The model is a straight line of slope $-B$ through the two points $(1/T_i,\ln y_i)$.

An error $\delta y_i$ moves a point in both directions, because the film temperature contains the rise. The ordinate moves by $\delta y_i/y_i$ and the abscissa by $-\delta y_i/T_i^2$. Relative to the line, the point is displaced vertically by

$$\eta_i=\frac{\delta y_i}{y_i}-\frac{B\,\delta y_i}{T_i^2}=(1-s_i)\frac{\delta y_i}{y_i}.$$

The factor $1-s_i$ vanishes at the threshold. For a given relative error in the rise, a reading closer to the threshold displaces the line less.

**Activation energy.** The value of $B$ changes by

$$\delta B=\frac{\eta_2-\eta_1}{D}.$$

For independent errors the two terms add in squares, and $\sigma_E=R\sigma_B=$ 1.8 kJ/mol.

**Heat-loss coefficient.** From $U=J_2/y_2$,

$$\frac{\delta U}{U}=\frac{\delta J_2}{J_2}-\frac{\delta y_2}{y_2},$$

which gives $\sigma_U=$ 6 W/(m² K).

**Heat release.** At any temperature $T$ the line moves by

$$\delta\ln g(T)=(1-w)\eta_1+w\eta_2,\qquad w(T)=\frac{1/T_1-1/T}{D}.$$

Since $q_r=U\,g(T_r)$, the error in $y_2$ enters twice, and its two parts must be combined before squaring. With $w_r=w(T_r)$,

$$\frac{\delta q_r}{q_r}=\frac{\delta J_2}{J_2}+(1-w_r)(1-s_1)\frac{\delta y_1}{y_1}+\left[w_r(1-s_2)-1\right]\frac{\delta y_2}{y_2}.$$

The result is $\sigma_{q_r}=$ 30 W/m².

**Threshold wall temperature.** $T_0^*$ is the maximum of $T-g(T)$. A shift of $T_*$ does not change it to first order, because $\varphi'(T_*)=0$. What remains is the change of $g$ at fixed $T_*$:

$$\delta T_0^*=-\delta g(T_*)=-y_*\left[(1-w_*)\eta_1+w_*\eta_2\right],\qquad w_*=w(T_*).$$

Here $w_*=$ 1.60, so the line is extrapolated beyond reading 2. The standard error is 0.39 K. Reading 1 contributes 0.35 K to it and reading 2 contributes 0.16 K, so improving the rise at the colder wall helps more.

The two coefficients have opposite signs. If both rises were too high by the same 0.1 K, the errors would partly cancel and $T_0^*$ would shift by 0.19 K.

The inferred values are:

| Quantity | Value | Standard error |
|---|---|---|
| $E$ (kJ/mol) | 59.8 | 1.8 |
| $U$ (W/(m² K)) | 251 | 6 |
| $q_r$ at 320 K (W/m²) | 1006 | 30 |
| $T_0^*$ (K) | 325.0 | 0.4 |

## Does the $1/e$ rule suffice?

Setting $\psi=1/e$ with the same $g$ gives a wall temperature of 324.3 K. That is 0.76 K below $T_0^*$, which is more than the standard error of $T_0^*$. For these readings, then, the finite value of $RT_0/E$ matters and $\psi_*=r^2e^{-r}$ is the threshold to use.

The limiting rise shows the same effect. At $T_0^*$, the expression $RT_0^2/E$ gives 14.7 K, while the full condition gives 16.2 K.

## Testing the model with reading 3

Reading 3 has not been used so far. Solving $T-g(T)=T_{0,3}$ on the slow branch predicts a rise of 4.00 K, against the reading of 4.0 K.

The prediction has an error of its own. Differentiating the steady-state condition at fixed wall temperature gives $(1-g')\,\delta T=\delta g$. Writing $\hat T_3$ for the predicted film temperature, $\hat y_3$ for the predicted rise and $s_3=g'(\hat T_3)$,

$$\delta \hat y_3=\frac{\hat y_3}{1-s_3}\,\delta\ln g(\hat T_3).$$

This amounts to 0.11 K. The prediction and the reading differ by less than the standard error of the reading, so reading 3 is consistent with the model.

The denominator $1-s_3$ is the earlier factor working in reverse. Close to the threshold, a given error in $g$ produces a larger relative error in the predicted rise.

## Running the model forwards

As a last check, take the assumed round values $E=$ 60 kJ/mol, $U=$ 250 W/(m² K) and $q_r=$ 1000 W/m². Each lies within one standard error of the inferred value.

Solving $T-g(T)=T_0$ with them gives rises of 2.29 K, 7.84 K and 4.00 K for readings 1, 2 and 3. The flux in reading 2 comes out as 1959 W/m². Rounded to the digits of your table, these are your readings. The threshold wall temperature of this parameter set is 325.0 K, which also lies within one standard error of the inferred $T_0^*$.